# Condition for E-H hysteresis in an inductive discharge

## Statement

**Conventions.** $n$ is the electron density, $I$ the rms coil current, and $S>0$ the source setting. The current follows the density without delay, as $I^2=S\,c(n)$. A fixed coil current has $S=I^2$, $c=1$. A fixed rms source voltage $V$ behind a series impedance $Z(n)$ has $S=V^2$, $c=1/|Z|^2$. The absorbed and lost powers are

$$P_{abs}=I^2R_p(n),\qquad R_p=b(n)+\frac{a\,n}{1+z},\qquad z=\left(\frac{n}{n_0}\right)^{3/2},\qquad P_{loss}=K\,n\,E_T(n).$$

The term $b(n)$ is capacitive and does not increase with $n$. The term with $a>0$ is inductive. $E_T$ is the energy lost per electron-ion pair, and $K>0$ is constant. An unshielded coil has $b>0$ with a finite limit at $n\to0$; a shielded coil is defined by $b=0$ with the same $a$.

All functions are smooth for $n>0$. $E_T$ and $c$ lie between positive bounds and have positive limits at $n\to0$. The logarithmic slopes are

$$\varepsilon=\frac{d\ln E_T}{d\ln n},\qquad \chi=\frac{d\ln(R_p/n)}{d\ln n},\qquad \gamma=\frac{d\ln c}{d\ln n}=2\left.\frac{d\ln I}{d\ln n}\right|_S .$$

**Results.**

1. A steady state with $n>0$ is stable if, at fixed $S$, $dP_{abs}/dn<dP_{loss}/dn$. This is equivalent to $\chi+\gamma<\varepsilon$.
2. At fixed current and constant $E_T$ there is at most one steady state with $n>0$. The unshielded coil has exactly one at every current.
3. Two or more isolated steady states with $n>0$ at one source setting require, at some density,

$$\boxed{\;\varepsilon<\chi+\gamma\;}$$

Conversely, if this holds at some density, there is a source setting at which an unstable state separates two attracting ones. For the unshielded coil both have $n>0$. For the shielded coil the lower one may be the extinguished state $n=0$.

At fixed current $\gamma=0$ and $\chi<0$, so $E_T$ must fall with $n$ faster than $P_{abs}/n$ does. At constant $E_T$ the current must rise with $n$ steeply enough that $2\,d\ln I/d\ln n>-\chi$.

**Effect of the shield.** With the capacitive share $f=b/R_p$,

$$\chi=-f\left(1-\frac{d\ln b}{d\ln n}\right)-(1-f)\,\frac32\,\frac{z}{1+z}.$$

The first bracket is at least 1, and $\frac32z/(1+z)<1$ for $z<2$. Up to the density $2^{2/3}n_0$, where the inductive part of $R_p$ peaks, capacitive coupling therefore increases the fall of $E_T$ needed at fixed current.

## Model case: a methane discharge

The model has one ion species, CH$_4^+$, of mass $M=$ 16 amu, lost to the wall at the Bohm speed $u_B=\sqrt{k_BT_e/M}$, so that $K=u_BA_{eff}$. The following parameters are assumed: $k_BT_e=$ 3 eV, $A_{eff}=$ 0.05 m², $n_0=$ 10¹⁷ m⁻³, $an_0=$ 4 Ω, and

$$b=\frac{b_0}{1+n/n_0},\qquad E_T=E_1+\frac{E_0-E_1}{1+(n/n_1)^2},$$

with $b_0=$ 0.12 Ω for the unshielded coil, $E_0=$ 200 eV, $E_1=$ 60 eV and $n_1=$ 10¹⁶ m⁻³. The results below belong to this model.

At a fixed coil current of 8.7 A the balance has these solutions:

| Coil | State | $n$ (m⁻³) | $f$ | $\chi-\varepsilon$ |
|---|---|---|---|---|
| unshielded | E, stable | 2.52 × 10¹⁵ | 0.538 | −0.472 |
| unshielded | unstable | 1.68 × 10¹⁶ | 0.141 | 0.317 |
| unshielded | H, stable | 5.92 × 10¹⁶ | 0.0443 | −0.391 |
| shielded | unstable | 2.54 × 10¹⁶ | 0 | 0.242 |
| shielded | H, stable | 5.08 × 10¹⁶ | 0 | −0.245 |

E denotes the lower stable branch of the unshielded coil, H the upper stable branch of either coil. The shielded coil also has the extinguished state.

For the unshielded coil, the E branch ends at 9.76 A on raising the current, and the H branch ends at 8.20 A on lowering it. For the shielded coil, the H branch ends at 8.52 A, while the extinguished state is stable below $I_*=\sqrt{KE_0/a}=$ 13.1 A. The shielded loop thus joins extinction to H, and the unshielded loop joins E to H.

**Closing the loop by capacitive coupling.** Write $x=n/n_0$. In this model $-\varepsilon$ has the maximum $2(1-\sqrt r)/(1+\sqrt r)=$ 0.584, with $r=E_1/E_0$. This is below 1, so solving $\varepsilon<\chi$ for $b_0$ keeps the direction of the inequality:

$$b_0<an_0\,x(1+x)\,\frac{-\varepsilon/(1+z)-\frac32z/(1+z)^2}{(1+2x)/(1+x)+\varepsilon}.$$

The largest value of the right side is 0.589 Ω. At or above this $b_0$ the unshielded coil has no hysteresis at fixed current.

**Hysteresis by the circuit.** Now let $E_T$ be constant at $E_1$, and let a fixed voltage drive the unshielded coil through

$$Z=R_0+R_p+iX,\qquad X=X_0-X_1\frac{n}{n+n_0},$$

with assumed $R_0=$ 1 Ω, $X_0=$ 20 Ω and $X_1=$ 30 Ω. Differentiating $c=1/|Z|^2$ gives

$$\gamma=-\frac{2}{|Z|^2}\left[(R_0+R_p)\frac{dR_p}{d\ln n}+X\frac{dX}{d\ln n}\right].$$

The lower branch ends at 111 V on raising the voltage, and the upper branch at 42.3 V on lowering it. At fixed current the same discharge has one state, by result 2.

## First derivation: the required source setting

This route treats $n$ as the independent variable and asks which source setting sustains it. Equating $P_{abs}$ and $P_{loss}$ gives one value for each density:

$$S_{req}(n)=\frac{K\,E_T(n)}{c(n)\,R_p(n)/n},\qquad \frac{d\ln S_{req}}{d\ln n}=\varepsilon-\chi-\gamma .$$

The steady states at setting $S$ are the solutions of $S_{req}(n)=S$.

**Stability.** Let $W(n)$ be the energy stored in the plasma, with $W'(n)>0$. The energy balance is $W'\,dn/dt=P_{abs}-P_{loss}$. The logarithmic slopes of $P_{abs}$ and $P_{loss}$ are $1+\chi+\gamma$ and $1+\varepsilon$, and the two powers are equal at a steady state. A small deviation $\delta n$ therefore obeys

$$W'\frac{d\,\delta n}{dt}=\left(\frac{dP_{abs}}{dn}-\frac{dP_{loss}}{dn}\right)\delta n=\frac{P_{loss}}{n}\,(\chi+\gamma-\varepsilon)\,\delta n .$$

It decays if $\chi+\gamma<\varepsilon$, which is result 1. Stable states lie where $S_{req}$ rises with $n$.

**Uniqueness.** Differentiating $R_p/n=b/n+a/(1+z)$ and dividing by $R_p/n$ gives the expression for $\chi$ stated above. Neither of its terms is positive and their sum is negative, so $\chi<0$. With $\varepsilon=\gamma=0$, $S_{req}$ rises strictly and takes each value at most once. As $n\to\infty$, $R_p/n\to0$ and $S_{req}\to\infty$. As $n\to0$, the unshielded coil has $b/n\to\infty$ and $S_{req}\to0$. Every positive $S$ is then reached once. The shielded coil has $S_{req}\to KE_T/a$ at $n\to0$, and at or below this value there is no state with $n>0$. This is result 2.

**Necessity.** Suppose two isolated states $n_1'<n_2'$ share one $S$. Then $S_{req}$ is equal at both densities and is not constant between them, so it falls somewhere in between. There $\varepsilon-\chi-\gamma<0$.

**Sufficiency.** Suppose $\varepsilon<\chi+\gamma$ at $n_*$, and set $S=S_{req}(n_*)$. The state $n_*$ is unstable. Just above $n_*$ the curve lies below $S$, yet it tends to infinity, so it crosses $S$ again at a higher density. Just below $n_*$ it lies above $S$. For the unshielded coil it tends to zero at $n\to0$, so it also crosses at a lower density. If these neighbouring crossings have nonzero slope, $S_{req}$ rises there and both states are stable. A small shift of $n_*$ secures nonzero slopes, because by Sard's theorem the values of $S_{req}$ at points of zero slope fill no interval.

For the shielded coil, if $S_{req}(0^+)<S$, the lower crossing exists as before. If $S_{req}(0^+)>S$, then $P_{abs}<P_{loss}$ at small $n$, and the extinguished state attracts. Equality is removed by a small shift of $n_*$. This proves result 3.

**The loop.** Let the unshielded curve have one maximum $S_{up}$, followed at higher density by one minimum $S_{dn}$. For $S_{dn}<S<S_{up}$ there are three states. A slow increase of $S$ follows the lower branch to $S_{up}$, and a slow decrease follows the upper branch to $S_{dn}$. At both ends $\varepsilon=\chi+\gamma$.

## Second derivation: a potential that the source tilts

This route integrates the power balance to a potential and needs neither linearisation nor a count of crossings. Let $y=\ln n$ and

$$h(y)=\ln\frac{P_{abs}}{P_{loss}},\qquad U(y)=-\int_{y_0}^{y}h(y')\,dy' .$$

With stored energy $W(n)$ and $W'>0$, the energy balance $W'\,dn/dt=P_{abs}-P_{loss}$ becomes

$$\frac{dy}{dt}=\frac{P_{loss}}{nW'}\left(e^{h}-1\right),\qquad \frac{dU}{dt}=-\frac{P_{loss}}{nW'}\,h\left(e^{h}-1\right)\le0 .$$

Since $h$ and $e^h-1$ have the same sign, $U$ falls until $h=0$. The steady states with $n>0$ are the stationary points of $U$, and an isolated minimum is stable.

**Curvature.** In $P_{abs}/P_{loss}=S\,c\,(R_p/n)/(KE_T)$ the logarithm separates the factors, so

$$\frac{d^2U}{dy^2}=-\frac{dh}{dy}=\varepsilon-\chi-\gamma .$$

A stationary point with positive curvature is a minimum, which gives result 1 through $dP_{abs}/dn-dP_{loss}/dn=(P_{loss}/n)\,dh/dy$ at $h=0$.

**Uniqueness.** At fixed current and constant $E_T$, $h$ varies with $n$ as $\ln(b/n+a/(1+z))$. The first term in the bracket does not rise with $n$ and the second falls strictly. Hence $h$ falls strictly, $U$ is strictly convex, and it has at most one stationary point. For the unshielded coil $h\to+\infty$ at $y\to-\infty$ and $h\to-\infty$ at $y\to+\infty$, so $U$ rises without bound on both sides and the minimum exists. This is result 2.

**Necessity.** If $\varepsilon\ge\chi+\gamma$ at all densities, $U$ is convex. The stationary points of a convex function form a single interval, possibly empty or one point. Two isolated states are then impossible.

**Sufficiency.** Changing the source from $S$ to $S'$ adds $-(y-y_0)\ln(S'/S)$ to $U$. It tilts the potential and leaves its curvature unchanged. Where $\varepsilon<\chi+\gamma$, a suitable tilt makes the chosen point stationary, and its negative curvature makes it a maximum. Towards high density $U$ rises without bound, so a well lies on that side. For the unshielded coil $U$ also rises without bound towards $y\to-\infty$, and a second well lies there. For the shielded coil $-h$ tends to $\ln[S_0/S]$ at $y\to-\infty$, with $S_0=KE_T/(ac)$ taken at $n\to0$. If $S>S_0$, there is a well at positive density. If $S<S_0$, $U$ descends towards $y\to-\infty$, and the discharge on that slope can extinguish. The case $S=S_0$ is removed by moving the chosen point slightly. This is result 3.

In the unshielded model case at 8.7 A, the maximum of $U$ lies 0.278 above the E well and 0.0983 above the H well.

## What each route assumes

**Both routes** use the stated forms of $P_{abs}$ and $P_{loss}$, a constant $K$, the bounds on $E_T$ and $c$, and a current that follows the density without delay. Stability refers to an energy balance with the single variable $n$ and $W'>0$.

**The first route** needs a source setting that multiplies $P_{abs}$, so that the balance can be solved for $S$. Existence and number of states follow from continuity without any equation of motion. The equation of motion enters through linearisation, which decides stability where the slope of $S_{req}$ is nonzero.

**The second route** needs one variable, so that $h$ can be integrated to a potential. The equation of motion enters through the decrease of $U$ in time, which decides stability and covers deviations of any size within a well. The multiplicative source setting enters in the sufficiency proof, as the tilt.